**Seeded, released and kicked solutions of a two-site, two-orbital Hubbard-corrected model**

Two parallel-spin electrons occupy degenerate orbitals a and b on two sites, with hopping t, Hubbard parameter U and lattice relaxation energy L (Λ in the text). For U+4L > 2t, the lowest determinants have alternating filling and energy −2L − 2t²/(U+4L); equal filling has energy −2L and is a minimum only if L(U+4L) > t². The program asserts these energies after holding and releasing the occupation matrices, and checks the lower bound on 2000 random determinants. It also asserts the stability threshold against finite-difference curvatures and the growth or decay of a kick against the linearized iteration. For t = 0.20 eV, U = 3.6 eV and L = 0.10 eV, the output shows equal filling 20 meV above alternating filling, with both stable as long as the spins stay parallel. At L = 0.005 eV, equal filling survives release but falls to the alternating solution after a kick. Further lines size correlation for parallel spins, single determinants with opposite spins, spin-orbit coupling, an electric field, other lattice couplings and the barrier between the solutions.

## Verification by program

```python
"""Occupation-matrix control for two sites with two degenerate orbitals each.

Result under test: two parallel-spin electrons on sites 1, 2 with orbitals a, b,
hopping t, Hubbard U and orbital-selective lattice relaxation energy L, have
  alternating filling (ab, ba): E = -2L - 2t^2/(U+4L), lowest if U+4L > 2t;
  equal filling (aa, bb):       E = -2L, a minimum only if L(U+4L) > t^2;
  even filling:                 E = U/2 - 2t, a saddle when U+4L > 2t.
The density matrix rho is ordered a1, b1, a2, b2; n is its 2x2 block on a site;
z = n_aa - n_bb. Energies are in eV unless a printed label says otherwise.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag
from scipy.optimize import brentq, minimize, root

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
MIX = 0.7


@dataclass
class Model:
    t: float
    U: float
    jt: float            # relaxation energy L of the a/b splitting mode
    jt2: float = 0.0     # same for the mode that mixes a and b
    coop: float = 0.0    # elastic coupling energy multiplying z1*z2
    extra: object = 0.0  # additional one-electron matrix


def one_body(p):
    return -p.t * np.kron(SX, I2) + p.extra


def blocks(rho):
    return rho[:2, :2], rho[2:, 2:]


def polar(n, s):
    return np.trace(s @ n).real


def energy(rho, p):
    e = np.trace(one_body(p) @ rho).real
    zs = []
    for n in blocks(rho):
        charge = np.trace(n).real
        z = polar(n, SZ)
        e += 0.5 * p.U * charge * (charge - 1)
        e += 0.5 * p.U * (charge - np.trace(n @ n).real)
        e -= p.jt * z**2 + p.jt2 * polar(n, SX)**2
        zs.append(z)
    return e + p.coop * zs[0] * zs[1]


def fock(rho, p, target=None):
    """One-electron matrix; a target fixes its orbital and lattice parts."""
    source = blocks(rho if target is None else target)
    zs = [polar(n, SZ) for n in source]
    parts = []
    for i, n_now in enumerate(blocks(rho)):
        n = source[i]
        v = p.U * (np.trace(n_now).real - 0.5) * I2 + p.U * (0.5 * I2 - n)
        v = v - 2 * p.jt * zs[i] * SZ - 2 * p.jt2 * polar(n, SX) * SX
        parts.append(v + p.coop * zs[1 - i] * SZ)
    return one_body(p) + block_diag(*parts)


def aufbau(f):
    c = np.linalg.eigh(f)[1][:, :2]
    return c @ c.conj().T


def scf(rho, p, target=None):
    for step in range(60000):
        new = aufbau(fock(rho, p, target))
        if np.abs(new - rho).max() < 1e-11:
            return new, step
        rho = (1 - MIX) * rho + MIX * new
    raise RuntimeError("self-consistency not reached")


def control(seed, p):
    """Hold the seed occupation matrices, then release them."""
    held, _ = scf(aufbau(fock(seed, p, seed)), p, seed)
    free, steps = scf(held, p)
    return held, free, steps


def pure(angle):
    v = np.array([np.cos(angle), np.sin(angle)], dtype=complex)
    return np.outer(v, v)


def pair(angle1, angle2):
    return block_diag(pure(angle1), pure(angle2))


def projector(a):
    return a @ np.linalg.solve(a.conj().T @ a, a.conj().T)


def orbitals(rho):
    v = np.linalg.eigh(rho)[1]
    return v[:, 2:], v[:, :2]


def curvatures(rho, p, h=3e-4):
    """Eigenvalues k of E = E0 + k|X|^2, X mixing empty into filled orbitals."""
    occ, emp = orbitals(rho)

    def e(x):
        return energy(projector(occ + emp @ (x[:4] + 1j * x[4:]).reshape(2, 2)), p)

    d = h * np.eye(8)
    hess = np.zeros((8, 8))
    for i in range(8):
        for j in range(i + 1):
            hess[i, j] = hess[j, i] = (e(d[i] + d[j]) - e(d[i] - d[j])
                                       - e(d[j] - d[i]) + e(-d[i] - d[j])) / (4 * h * h)
    return np.linalg.eigvalsh(hess) / 2


# ---------------------------------------------------------------- inputs
p = Model(t=0.20, U=3.6, jt=0.10)
weak = replace(p, jt=0.005)
hund, spin_orbit, phonon = 0.5, 0.020, 0.060
field_MV_cm, spacing_nm = 1.0, 0.4
temp, hot, years = 300.0, 358.0, 10.0
kB = const.k / const.e
V = p.U + 4 * p.jt
rng = np.random.default_rng(7)
print(f"hopping t = {p.t:.3f} eV, Hubbard U = {p.U:.2f} eV")
print(f"relaxation energy L = {p.jt:.3f} eV, V = U+4L = {V:.2f} eV")
print(f"mixing fraction = {MIX:.2f}")

# The one-electron matrix must be the derivative of the energy.
general = replace(p, jt2=0.03, coop=0.02, extra=0.01 * np.kron(I2, SY))
for _ in range(5):
    a = rng.normal(size=(4, 2)) + 1j * rng.normal(size=(4, 2))
    r0 = projector(a)
    d = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    d = d + d.conj().T
    slope = (energy(r0 + 1e-4 * d, general) - energy(r0 - 1e-4 * d, general)) / 2e-4
    assert abs(slope - np.trace(fock(r0, general) @ d).real) < 1e-7

# ---------------------------------------------------------------- seeds
q = np.pi / 2
seeds = {"aa": pair(0, 0), "bb": pair(q, q), "ab": pair(0, q), "ba": pair(q, 0),
         "even": 0.5 * np.eye(4, dtype=complex), "tilted": pair(0, q / 2)}
E, R = {}, {}
print("seed: held E, released E (meV); z1, z2; steps; lowest curvature (eV)")
for name, seed in seeds.items():
    held, R[name], steps = control(seed, p)
    E[name] = energy(R[name], p)
    k = curvatures(R[name], p)
    z1, z2 = [polar(n, SZ) for n in blocks(R[name])]
    print(f"{name:6s}: {1e3*energy(held, p):9.3f} {1e3*E[name]:9.3f};"
          f" {z1:6.3f} {z2:6.3f}; {steps:4d}; {k[0]:8.4f}")
    assert E[name] <= energy(held, p) + 1e-10
    assert (k[0] < -1e-3) if name == "even" else (k[0] > 1e-3)
E_alt = -2 * p.jt - 2 * p.t**2 / V
for name in ("ab", "ba", "tilted"):
    assert abs(E[name] - E_alt) < 1e-9
for name in ("aa", "bb"):
    assert abs(E[name] + 2 * p.jt) < 1e-9
assert abs(E["even"] - (p.U / 2 - 2 * p.t)) < 1e-9
z_alt = polar(blocks(R["ab"])[0], SZ)
assert abs(z_alt - np.sqrt(1 - (2 * p.t / V)**2)) < 1e-8
gap = E["aa"] - E["ab"]
print(f"s = 2t/V = {2*p.t/V:.4f}")
print(f"equal minus alternating filling = {1e3*gap:.3f} meV")
print(f"same = {gap*const.e*const.N_A/1e3:.3f} kJ/mol")

# Lower bound, on random determinants and on ones close to the best solution.
best = orbitals(R["ab"])[0]
margin = np.inf
for i in range(2000):
    noise = rng.normal(size=(4, 2)) + 1j * rng.normal(size=(4, 2))
    r = projector(noise if i % 2 else best + 0.05 * noise)
    F = np.linalg.norm(r[:2, 2:])**2
    bound = -2 * p.jt - 2 * np.sqrt(2) * p.t * np.sqrt(F) + V * F
    assert energy(r, p) >= bound - 1e-11 and bound >= E_alt - 1e-11
    margin = min(margin, energy(r, p) - E_alt)
print(f"closest of 2000 trial determinants: {1e3*margin:.3f} meV above lowest")

# Blind minimization with the two lattice distortions as explicit variables.
rigid = replace(p, jt=0.0)


def with_lattice(x):
    r = projector((x[:8] + 1j * x[8:16]).reshape(4, 2))
    return energy(r, rigid) + sum(p.jt * (u * u - 2 * u * polar(n, SZ))
                                  for u, n in zip(x[16:], blocks(r)))


starts = 24
ends = np.array([minimize(with_lattice, np.r_[rng.normal(size=16),
                 rng.uniform(-1, 1, 2)], method="BFGS").fun for _ in range(starts)])
assert np.all(np.minimum(abs(ends - E["ab"]), abs(ends - E["aa"])) < 1e-5)
assert abs(ends.min() - E["ab"]) < 1e-5
print(f"blind starts ending in equal filling: {np.sum(ends > E['ab']+gap/2)} of {starts}")

# ---------------------------------------------------------------- stability
k_formula = (p.U + 8 * p.jt - np.sqrt(p.U**2 + 16 * p.t**2)) / 2
assert abs(curvatures(pair(0, 0), p)[0] - k_formula) < 1e-4
L_c = brentq(lambda x: curvatures(pair(0, 0), replace(p, jt=x))[0], 0.001, 0.05)
assert abs(L_c - (np.sqrt(p.U**2 + 16 * p.t**2) - p.U) / 8) < 1e-5
print(f"threshold relaxation energy = {1e3*L_c:.3f} meV")


def kick_factor(m):
    r, old = pair(1e-6, -1e-6), 1.0
    for _ in range(60):
        old = r[0, 1].real
        r = (1 - MIX) * r + MIX * aufbau(fock(r, m))
    return r[0, 1].real / old


for label, m in (("main", p), ("weak", weak)):
    v = m.U + 4 * m.jt
    rate = (4 * m.jt * v - 4 * m.t**2) / (v * v - 4 * m.t**2)
    measured = kick_factor(m)
    assert abs(measured - (1 - MIX * rate)) < 1e-5
    print(f"{label} case, kick multiplied per step by {measured:.5f}")
kicked, _ = scf(pair(1e-3, -1e-3), p)
assert abs(energy(kicked, p) - E["aa"]) < 1e-9
still = control(seeds["aa"], weak)[1]
fallen, steps = scf(pair(1e-3, -1e-3), weak)
e_still, e_fallen = energy(still, weak), energy(fallen, weak)
assert abs(e_still + 2 * weak.jt) < 1e-9
assert abs(e_fallen + 2 * weak.jt + 2 * p.t**2 / (p.U + 4 * weak.jt)) < 1e-8
print(f"weak case: L = {1e3*weak.jt:.1f} meV, kick angle = 0.001 rad")
print(f"weak aa: curvature = {1e3*curvatures(still, weak)[0]:.2f} meV")
print(f"weak aa: released {1e3*e_still:.3f} meV, kicked {1e3*e_fallen:.3f} meV")
print(f"steps needed after the kick = {steps}")

# ---------------------------------------------------------------- barrier
w = np.sqrt(0.5)
occ0 = np.array([[1, 0], [0, 0], [0, w], [0, w]], dtype=complex)
emp0 = np.array([[0, 0], [1, 0], [0, w], [0, -w]], dtype=complex)


def chart(x):
    return projector(occ0 + emp0 @ np.reshape(x, (2, 2)))


def gradient(x, h=1e-4):
    return np.array([(energy(chart(x + d), p) - energy(chart(x - d), p)) / (2 * h)
                     for d in h * np.eye(4)])


x_saddle = root(gradient, np.zeros(4)).x
assert np.abs(gradient(x_saddle)).max() < 1e-7
saddle = chart(x_saddle)
assert np.sum(curvatures(saddle, p) < -1e-4) == 1
barrier = energy(saddle, p) - E["aa"]
assert barrier > 0
print(f"barrier from equal filling = {1e3*barrier:.2f} meV")
print(f"barrier from alternating filling = {1e3*(barrier+gap):.2f} meV")
attempt = phonon * const.e / const.h
life = np.exp(barrier / (kB * temp)) / attempt
need = kB * hot * np.log(attempt * years * const.year)
print(f"vibrational quantum (rough) = {1e3*phonon:.0f} meV")
print(f"crossing time at {temp:.0f} K = {life*1e12:.3f} ps")
print(f"barrier for {years:.0f} years at {hot:.0f} K = {need:.3f} eV")
print(f"kT at {temp:.0f} K = {1e3*kB*temp:.2f} meV")
print(f"alternating share at {temp:.0f} K = {1/(1+np.exp(-gap/(kB*temp))):.3f}")

# ---------------------------------------------------------------- neglected effects
pairs = [(i, j) for i in range(4) for j in range(i)]
anti = np.zeros((16, 6))
for c, (i, j) in enumerate(pairs):
    anti[4 * i + j, c], anti[4 * j + i, c] = w, -w
repulsion = np.diag([p.U * (i != j and i // 2 == j // 2)
                     for i in range(4) for j in range(4)])


def correlated(u):
    h = one_body(p) - 2 * p.jt * block_diag(u[0] * SZ, u[1] * SZ)
    h2 = np.kron(h, np.eye(4)) + np.kron(np.eye(4), h) + repulsion
    return np.linalg.eigvalsh(anti.T @ h2 @ anti)[0] + p.jt * np.dot(u, u)


opts = {"xatol": 1e-7, "fatol": 1e-12}
ci_alt = minimize(correlated, [1, -1], method="Nelder-Mead", options=opts).fun
ci_eq = minimize(correlated, [1, 1], method="Nelder-Mead", options=opts).fun
assert ci_alt <= E["ab"] + 1e-9 and abs(ci_eq - E["aa"]) < 1e-8
print(f"parallel-spin gap with full correlation = {1e3*(ci_eq-ci_alt):.3f} meV")


def released(name, m):
    return energy(control(seeds[name], m)[1], m)


# For opposite spins the two spin-orbitals play the part of a and b.
opp_alt = released("ab", replace(p, U=p.U + hund))
opp_same = released("ab", replace(p, U=p.U + 3 * hund, jt=0.0)) - 2 * p.jt
assert abs(opp_same + 2 * p.jt + 2 * p.t**2 / (p.U + 3 * hund)) < 1e-9
print(f"Hund coupling (rough) = {hund:.2f} eV")
print(f"single determinant, opposite spins, ab: {1e3*(opp_alt-E['ab']):.3f} meV above lowest")
print(f"single determinant, opposite spins, aa: {1e3*(opp_same-E['ab']):.3f} meV above lowest")

so = replace(p, extra=0.5 * spin_orbit * np.kron(I2, SY))
so_eq, so_alt = released("aa", so), released("ab", so)
assert abs(so_eq + 2 * p.jt + spin_orbit**2 / (8 * p.jt)) < 1e-9
print(f"spin-orbit constant (rough) = {1e3*spin_orbit:.0f} meV")
print(f"gap with spin-orbit coupling = {1e3*(so_eq-so_alt):.3f} meV")

bias = field_MV_cm * 0.1 * spacing_nm
biased = replace(p, extra=0.5 * bias * np.kron(SZ, I2))
print(f"field {field_MV_cm:.1f} MV/cm over {spacing_nm:.1f} nm: bias {1e3*bias:.0f} meV")
print(f"gap in that field = {1e3*(released('aa', biased)-released('ab', biased)):.4f} meV")

jt2_c = brentq(lambda x: curvatures(pair(0, 0), replace(p, jt2=x))[0], 0.05, 0.0999)
assert abs(jt2_c - (p.jt - p.t**2 / V)) < 1e-5
print(f"a-b mixing mode destroys aa minimum above {1e3*jt2_c:.2f} meV")


def order_gap(c):
    m = replace(p, coop=c)
    return released("aa", m) - released("ab", m)


coop_c = brentq(order_gap, -0.03, 0.0, xtol=1e-10)
assert abs(coop_c * (V + 2 * coop_c) + p.t**2) < 1e-7
print(f"elastic coupling that reverses the order = {1e3*coop_c:.3f} meV")

x = np.linspace(-12, 12, 4001)
x0 = np.sqrt(2 * p.jt / phonon)
overlap = np.sum(np.exp(-(x - x0)**2 / 2 - (x + x0)**2 / 2)) * (x[1] - x[0]) / np.sqrt(np.pi)
assert abs(overlap - np.exp(-2 * p.jt / phonon)) < 1e-9
print(f"vibrational overlap of the two distortions = {overlap:.4f}")

print("every check passed")
```

Running it gives:

```
hopping t = 0.200 eV, Hubbard U = 3.60 eV
relaxation energy L = 0.100 eV, V = U+4L = 4.00 eV
mixing fraction = 0.70
seed: held E, released E (meV); z1, z2; steps; lowest curvature (eV)
aa    :  -200.000  -200.000;  1.000  1.000;    0;   0.3561
bb    :  -200.000  -200.000; -1.000 -1.000;    0;   0.3561
ab    :  -220.000  -220.000;  0.995 -0.995;   15;   0.4000
ba    :  -220.000  -220.000; -0.995  0.995;   15;   0.4000
even  :  1400.000  1400.000;  0.000  0.000;    0;  -3.6000
tilted:  -110.644  -220.000;  0.995 -0.995;  339;   0.4000
s = 2t/V = 0.1000
equal minus alternating filling = 20.000 meV
same = 1.930 kJ/mol
closest of 2000 trial determinants: 1.428 meV above lowest
blind starts ending in equal filling: 10 of 24
threshold relaxation energy = 10.977 meV
main case, kick multiplied per step by 0.93636
weak case, kick multiplied per step by 1.00474
weak case: L = 5.0 meV, kick angle = 0.001 rad
weak aa: curvature = -23.91 meV
weak aa: released -10.000 meV, kicked -32.099 meV
steps needed after the kick = 15194
barrier from equal filling = 89.47 meV
barrier from alternating filling = 109.47 meV
vibrational quantum (rough) = 60 meV
crossing time at 300 K = 2.195 ps
barrier for 10 years at 358 K = 1.539 eV
kT at 300 K = 25.85 meV
alternating share at 300 K = 0.684
parallel-spin gap with full correlation = 20.401 meV
Hund coupling (rough) = 0.50 eV
single determinant, opposite spins, ab: 2.222 meV above lowest
single determinant, opposite spins, aa: 4.314 meV above lowest
spin-orbit constant (rough) = 20 meV
gap with spin-orbit coupling = 19.954 meV
field 1.0 MV/cm over 0.4 nm: bias 40 meV
gap in that field = 20.0020 meV
a-b mixing mode destroys aa minimum above 90.00 meV
elastic coupling that reverses the order = -10.051 meV
vibrational overlap of the two distortions = 0.0357
every check passed
```
